# When a Free Superlattice Surface Binds an Acoustic Gap Mode: verification in Python

```python
# RESULT UNDER TEST
# A half-infinite periodic elastic stack with a free surface has a decaying
# surface mode at angular frequency w exactly when its real period matrix M,
# acting on (displacement u, stress s), has M21 = 0 and |M11| < 1.
# For a two-layer period (A outermost, B below), at M21 = 0:
#     M11^2 = cos(thA)^2 + (ZA/ZB)^2 sin(thA)^2,
# so a complete outer layer binds a mode only if ZA < ZB.
# Symbols: C stiffness, rho density, d thickness, v = sqrt(C/rho) speed,
# Z = rho v impedance, th = w d / v phase, f = w / (2 pi).
# Units: nm, ps, THz, GPa, g/cm^3; then v is in km/s and Z in 1e6 kg/(m^2 s).
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

TWO_PI = 2 * np.pi


def speed(layer):
    return np.sqrt(layer[0] / layer[1])


def impedance(layer):
    return np.sqrt(layer[0] * layer[1])


def cell_matrix(f, layers):
    """Matrix carrying (u, stress) through the layers, first layer first."""
    w = TWO_PI * f
    total = np.eye(2)
    for layer in layers:
        th = w * layer[2] / speed(layer)
        wz = w * impedance(layer)
        step = np.array([[np.cos(th), np.sin(th) / wz],
                         [-wz * np.sin(th), np.cos(th)]])
        total = step @ total
    return total


def stress_free_frequency(layers, lo, hi):
    return brentq(lambda f: cell_matrix(f, layers)[1, 0], lo, hi, xtol=1e-14)


def discrete_gap_states(layers, f_lo, f_hi, h_max=0.05):
    """Masses and springs: free first end, clamped last end.
    Returns frequencies in the window, vectors u, masses, positions."""
    springs, masses, z = [], [0.0], [0.0]
    for C, rho, d in layers:
        n = max(1, int(np.ceil(d / h_max - 1e-9)))
        h = d / n
        for _ in range(n):
            springs.append(C / h)
            masses[-1] += rho * h / 2
            masses.append(rho * h / 2)
            z.append(z[-1] + h)
    k = np.array(springs)
    m = np.array(masses[:-1])
    diag = k.copy()
    diag[1:] += k[:-1]
    diag = diag / m
    off = -k[:-1] / np.sqrt(m[:-1] * m[1:])
    window = ((TWO_PI * f_lo) ** 2, (TWO_PI * f_hi) ** 2)
    vals = eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='v', select_range=window)
    vecs = None
    if len(vals) > 0:
        vals, y = eigh_tridiagonal(diag, off, select='v', select_range=window)
        vecs = y / np.sqrt(m)[:, None]
    return np.sqrt(vals) / TWO_PI, vecs, m, np.array(z[:-1])


# Rough typical values: (C11 in GPa, density in g/cm^3, thickness in nm)
si = (165.0, 2.33, 5.0)
alloy = (147.0, 3.85, 4.0)
oxide = (77.0, 2.20, 1.0)
cell = [si, alloy]
period = si[2] + alloy[2]
ZA, ZB = impedance(si), impedance(alloy)

# Test: period matrix against direct integration of the wave equation
f_test = 0.37
columns = []
for start in ([1.0, 0.0], [0.0, 1.0]):
    state = np.array(start)
    for C, rho, d in cell:
        sol = solve_ivp(
            lambda z, y: [y[1] / C, -rho * (TWO_PI * f_test) ** 2 * y[0]],
            (0, d), state, method='DOP853', rtol=1e-11, atol=1e-13)
        state = sol.y[:, -1]
    columns.append(state)
M_ode = np.array(columns).T
assert np.allclose(M_ode, cell_matrix(f_test, cell), rtol=1e-7, atol=1e-8)
assert abs(np.linalg.det(M_ode) - 1) < 1e-7

# Test: decay law and impedance rule for random bilayers, many gaps
rng = np.random.default_rng(7)
n_roots = n_bound = 0
for _ in range(8):
    a, b = [(rng.uniform(50, 300), rng.uniform(2, 8), rng.uniform(3, 7))
            for _ in range(2)]
    grid = np.linspace(0.03, 2.5, 1200)
    m21 = np.array([cell_matrix(f, [a, b])[1, 0] for f in grid])
    for i in np.where(m21[:-1] * m21[1:] < 0)[0]:
        f0 = stress_free_frequency([a, b], grid[i], grid[i + 1])
        M = cell_matrix(f0, [a, b])
        th = TWO_PI * f0 * a[2] / speed(a)
        ratio = impedance(a) / impedance(b)
        law = np.cos(th) ** 2 + ratio ** 2 * np.sin(th) ** 2
        assert abs(M[0, 0] ** 2 / law - 1) < 1e-8
        assert (abs(M[0, 0]) < 1) == (ratio < 1)
        assert abs(np.trace(M)) > 2 - 1e-9
        n_roots += 1
        n_bound += int(abs(M[0, 0]) < 1)
assert n_roots > 20 and 0 < n_bound < n_roots

# Worked example: mode and edges of the first gap
f_mode = stress_free_frequency(cell, 0.3, 0.5)
M_mode = cell_matrix(f_mode, cell)
lam = M_mode[0, 0]
thA = TWO_PI * f_mode * si[2] / speed(si)
thB = TWO_PI * f_mode * alloy[2] / speed(alloy)


def edge(f):
    return np.trace(cell_matrix(f, cell)) + 2


gap_lo = brentq(edge, 0.8 * f_mode, f_mode)
gap_hi = brentq(edge, f_mode, 1.2 * f_mode)
decay_length = -period / np.log(abs(lam))

# Test: long discretized stack. The clamped far end next to a complete
# low-impedance layer binds no state of its own.
n_long = 40
f_num, u_num, mass, z = discrete_gap_states(cell * n_long + [si],
                                            gap_lo, gap_hi)
assert len(f_num) == 1
assert abs(f_num[0] / f_mode - 1) < 1e-4
u = u_num[:, 0] / u_num[0, 0]
lam_num = u[np.argmin(abs(z - period))]
assert abs(lam_num - lam) < 1e-3
u_five = u[np.argmin(abs(z - 5 * period))]
assert abs(u_five - lam ** 5) < 2e-3

# Test: high-impedance layer outermost, no state in the gap
f_rev, _, _, _ = discrete_gap_states([alloy, si] * n_long, gap_lo, gap_hi)
assert len(f_rev) == 0
M_rev = cell_matrix(f_mode, [alloy, si])
assert abs(M_rev[1, 0]) < 1e-8 and abs(M_rev[0, 0]) > 1

# Test: top silicon layer cut to a fraction of its thickness
cut = {}
for part in (0.3, 0.8):
    top = (si[0], si[1], part * si[2])
    rest = (si[0], si[1], (1 - part) * si[2])
    cut_cell = [top, alloy, rest]
    f_cut = stress_free_frequency(cut_cell, gap_lo, gap_hi)
    lam_cut = cell_matrix(f_cut, cut_cell)[0, 0]
    f_c, _, _, _ = discrete_gap_states([top, alloy] + cell * n_long + [si],
                                       gap_lo, gap_hi) if False else \
        discrete_gap_states([top, alloy] + [si, alloy] * n_long + [si],
                            gap_lo, gap_hi)
    assert len(f_c) == int(abs(lam_cut) < 1)
    if len(f_c) == 1:
        assert abs(f_c[0] / f_cut - 1) < 1e-4
    cut[part] = (f_cut, lam_cut, len(f_c))
assert cut[0.3][2] == 0 and cut[0.8][2] == 1
half = (si[0], si[1], si[2] / 2)
for f_edge in (gap_lo, gap_hi):
    M_half = cell_matrix(f_edge, [half, alloy, half])
    assert abs(M_half[0, 0] + 1) < 1e-6 and abs(M_half[1, 1] + 1) < 1e-6

# Second gap
f_second = stress_free_frequency(cell, 0.7, 0.9)
lam_second = cell_matrix(f_second, cell)[0, 0]
assert abs(lam_second) < 1


# Neglected effect: oxide cap, matched to the decaying eigenvector
def cap_mismatch(f):
    M = cell_matrix(f, cell)
    roots = np.linalg.eigvals(M)
    small = np.real(roots[np.argmin(abs(roots))])
    u_c, s_c = cell_matrix(f, [oxide])[:, 0]
    return u_c * M[1, 0] - s_c * (small - M[1, 1])


f_cap = brentq(cap_mismatch, gap_lo * (1 + 1e-7), f_mode)
f_c, _, _, _ = discrete_gap_states([oxide] + cell * n_long + [si],
                                   gap_lo, gap_hi)
assert len(f_c) == 1 and abs(f_c[0] / f_cap - 1) < 1e-4

# Neglected effects: alloy stiffness and layer thickness
softer = (0.95 * alloy[0], alloy[1], alloy[2])
f_soft = stress_free_frequency([si, softer], 0.3, 0.5)
plane = 0.543 / 4
thicker = (si[0], si[1], si[2] + plane)
f_thick = stress_free_frequency([thicker, alloy], 0.3, 0.5)

# Neglected effect: lattice dispersion, estimated by a chain of planes
q_si = TWO_PI * f_mode / speed(si)
dispersion = 1 - np.sin(q_si * plane / 2) / (q_si * plane / 2)

# Neglected effect: finite stack radiating into a silicon substrate
n_stack = 20


def outgoing(f):
    M = np.linalg.matrix_power(cell_matrix(f, cell), n_stack)
    return M[1, 0] - 1j * TWO_PI * f * ZA * M[0, 0]


f_leak = complex(f_mode)
for _ in range(30):
    slope = (outgoing(f_leak + 1e-6) - outgoing(f_leak - 1e-6)) / 2e-6
    f_leak -= outgoing(f_leak) / slope
assert abs(outgoing(f_leak)) < 1e-8 and f_leak.imag < 0
width_leak = -2 * f_leak.imag
norm = np.sum(mass * u ** 2)
width_energy = ZA * lam ** (2 * n_stack) / norm / TWO_PI
assert abs(width_leak / width_energy - 1) < 0.05

lifetime = 100.0
width_life = 1 / (TWO_PI * lifetime)
energy_meV = const.h * f_mode * 1e12 / const.e * 1e3
kT_meV = const.k * 300 / const.e * 1e3
occupation = 1 / np.expm1(energy_meV / kT_meV)
stress_MPa = TWO_PI * f_mode * ZA * np.sin(thA) * 1e-3 * 1e3

print("INPUTS (rough typical values)")
for name, layer in (("Si", si), ("Si0.5Ge0.5", alloy), ("oxide cap", oxide)):
    print(f"{name}: C11 {layer[0]:.0f} GPa, density {layer[1]:.2f} g/cm^3, "
          f"thickness {layer[2]:.1f} nm")
    print(f"  speed {speed(layer):.3f} km/s, "
          f"impedance {impedance(layer):.2f} x 1e6 kg/(m^2 s)")
print(f"period: {period:.1f} nm")
print(f"impedance ratio ZA/ZB: {ZA / ZB:.4f}")
print("FIRST GAP")
print(f"gap edges: {gap_lo:.4f} and {gap_hi:.4f} THz")
print(f"gap width: {1e3 * (gap_hi - gap_lo):.1f} GHz")
print(f"surface mode frequency: {f_mode:.4f} THz")
print(f"phases thA, thB: {thA:.4f}, {thB:.4f} rad")
print(f"M11, M22 at the mode: {lam:.4f}, {M_mode[1, 1]:.4f}")
print(f"trace of M at the mode: {np.trace(M_mode):.4f}")
print(f"amplitude decay length: {decay_length:.1f} nm")
print(f"stress at first interface for 1 pm at surface: {stress_MPa:.1f} MPa")
print(f"discretized stack: frequency {f_num[0]:.4f} THz, "
      f"ratio per period {lam_num:.4f}")
print(f"alloy outermost: M11 {M_rev[0, 0]:.4f}, gap states {len(f_rev)}")
for part, (fc, lc, count) in cut.items():
    print(f"top Si cut to {part:.1f}: M21=0 at {fc:.4f} THz, "
          f"M11 {lc:.4f}, gap states {count}")
print("SECOND GAP")
print(f"mode frequency: {f_second:.4f} THz, M11 {lam_second:.5f}")
print(f"decay length: {-period / np.log(abs(lam_second)):.0f} nm")
print(f"random bilayers: {n_roots} zeros of M21, {n_bound} bound modes")
print("NEGLECTED EFFECTS")
print(f"oxide cap: mode at {f_cap:.4f} THz, "
      f"shift {1e3 * (f_cap - f_mode):.1f} GHz")
print(f"alloy C11 lower by 5 %: shift {1e3 * (f_soft - f_mode):.1f} GHz")
print(f"every Si layer thicker by {plane:.3f} nm: "
      f"shift {1e3 * (f_thick - f_mode):.1f} GHz")
print(f"dispersion in a nearest-neighbour Si chain: relative shift {-dispersion:.1e}")
print(f"assumed lifetime {lifetime:.0f} ps: width {1e3 * width_life:.2f} GHz")
print(f"{n_stack} periods on Si: amplitude left {abs(lam) ** n_stack:.4f}")
print(f"  leakage width {1e3 * width_leak:.4f} GHz, "
      f"energy balance {1e3 * width_energy:.4f} GHz")
print(f"phonon energy {energy_meV:.3f} meV, kT at 300 K {kT_meV:.2f} meV")
print(f"thermal occupation at 300 K: {occupation:.1f}")
print("all assertions hold")
```

Printed output:

```
INPUTS (rough typical values)
Si: C11 165 GPa, density 2.33 g/cm^3, thickness 5.0 nm
  speed 8.415 km/s, impedance 19.61 x 1e6 kg/(m^2 s)
Si0.5Ge0.5: C11 147 GPa, density 3.85 g/cm^3, thickness 4.0 nm
  speed 6.179 km/s, impedance 23.79 x 1e6 kg/(m^2 s)
oxide cap: C11 77 GPa, density 2.20 g/cm^3, thickness 1.0 nm
  speed 5.916 km/s, impedance 13.02 x 1e6 kg/(m^2 s)
period: 9.0 nm
impedance ratio ZA/ZB: 0.8242
FIRST GAP
gap edges: 0.3780 and 0.4274 THz
gap width: 49.4 GHz
surface mode frequency: 0.4044 THz
phases thA, thB: 1.5097, 1.6448 rad
M11, M22 at the mode: -0.8249, -1.2122
trace of M at the mode: -2.0372
amplitude decay length: 46.8 nm
stress at first interface for 1 pm at surface: 49.7 MPa
discretized stack: frequency 0.4044 THz, ratio per period -0.8249
alloy outermost: M11 -1.2122, gap states 0
top Si cut to 0.3: M21=0 at 0.4227 THz, M11 -1.1200, gap states 0
top Si cut to 0.8: M21=0 at 0.4175 THz, M11 -0.8567, gap states 1
SECOND GAP
mode frequency: 0.8022 THz, M11 0.99656
decay length: 2615 nm
random bilayers: 77 zeros of M21, 45 bound modes
NEGLECTED EFFECTS
oxide cap: mode at 0.3919 THz, shift -12.6 GHz
alloy C11 lower by 5 %: shift -5.2 GHz
every Si layer thicker by 0.136 nm: shift -5.7 GHz
dispersion in a nearest-neighbour Si chain: relative shift -7.0e-05
assumed lifetime 100 ps: width 1.59 GHz
20 periods on Si: amplitude left 0.0213
  leakage width 0.0407 GHz, energy balance 0.0409 GHz
phonon energy 1.672 meV, kT at 300 K 25.85 meV
thermal occupation at 300 K: 15.0
all assertions hold
```
